# Band Offsets from Averaged Branch-Point Energies and Their Numerical Errors

## A large shift that mostly cancels

For GaAs, averaging the top two valence bands and the lowest conduction band puts the estimated branch point $0.151$ eV above the valence edge. Including a third valence band puts it $0.427$ eV below that edge, a shift of $-0.578$ eV. The estimated GaAs/AlAs valence offset changes much less, from $0.410$ to $0.529$ eV.

The branch-point position in each crystal is strongly dependent on the averaging rule, but an offset is a difference of two such positions. In AlAs the same change of rule moves the branch point by $0.102-0.561=-0.459$ eV. The offset therefore changes by

$$
-0.459-(-0.578)=0.119\ \text{eV}.
$$

This cancellation is useful but incomplete. The error analysis must separate what a finer calculation can remove from what belongs to the definition.

## The estimate and its sign

Let $\varepsilon_j(\mathbf k)$ be spin-free band energies of a gapped crystal. Select the highest $N_V$ occupied bands and the lowest $N_C$ empty bands at every point of a uniform mesh. Define the estimated branch point by

$$
E_{\rm BP}=\frac{1}{2N_k}\sum_{\mathbf k}\left[
\frac{1}{N_V}\sum_{v=1}^{N_V}\varepsilon_v(\mathbf k)
+\frac{1}{N_C}\sum_{c=1}^{N_C}\varepsilon_c(\mathbf k)\right].
$$

The main calculation here uses $(N_V,N_C)=(2,1)$. The factors $1/N_V$ and $1/N_C$ give the two groups equal weight even though they contain different numbers of bands. With group means $\bar\varepsilon_V$ and $\bar\varepsilon_C$,

$$
E_{\rm BP}=\frac{\bar\varepsilon_V+\bar\varepsilon_C}{2}.
$$

A simple argument shows where a midpoint can come from. Suppose the neutrality level is taken as the energy at which two equally weighted groups cancel in a local Green function,

$$
\left\langle\frac{1}{E-\varepsilon_V}\right\rangle+
\left\langle\frac{1}{E-\varepsilon_C}\right\rangle=0.
$$

If each group is narrow compared with its distance from $E$, its energies may be replaced by their mean. Then

$$
\frac{1}{E-\bar\varepsilon_V}=-\frac{1}{E-\bar\varepsilon_C}
\quad\Longrightarrow\quad
E-\bar\varepsilon_C=-(E-\bar\varepsilon_V),
$$

which gives the midpoint. This is a leading-order motivation. Real bands are not narrow, and a zero of a local Green function need not be the branch point of the complex bands.

Let $E_v$ be the valence maximum and $h=E_{\rm BP}-E_v$ the branch-point height. Aligning the two branch points means setting $E_{\rm BP}^{\rm GaAs}=E_{\rm BP}^{\rm AlAs}$ on a common scale. Since $E_v=E_{\rm BP}-h$,

$$
\Delta E_v=E_v^{\rm GaAs}-E_v^{\rm AlAs}
=h_{\rm AlAs}-h_{\rm GaAs}.
$$

A positive value means that the GaAs valence edge is higher. If every energy of one bulk calculation is shifted by $C$, both $E_{\rm BP}$ and $E_v$ shift by $C$, so $h$ does not change. No common energy zero is needed.

## A chain with a known branch point

The quality of the average can be examined in a chain with unit cell length, site energies $\pm\delta$, alternating hoppings $t_1,t_2>0$, and hopping $s$ between equal sites of neighbouring cells:

$$
H(k)=\begin{pmatrix}
\delta+2s\cos k & t_1+t_2e^{ik}\\
t_1+t_2e^{-ik} & -\delta+2s\cos k
\end{pmatrix}.
$$

The product of the off-diagonal elements is $t_1^2+t_2^2+2t_1t_2\cos k$. The condition $\det(H-E)=0$ becomes

$$
(E-2sc)^2=A+Bc,
$$

with $c=\cos k$, $A=\delta^2+t_1^2+t_2^2$ and $B=2t_1t_2$.

In the gap at the zone boundary, write $k=\pi+i\kappa$, so that $c=-\cosh\kappa$. The branch point is the gap energy at which the decay constant $\kappa$ is largest, hence where $c$ is smallest. Differentiation with respect to $E$ gives

$$
2(E-2sc)\left(1-2s\frac{dc}{dE}\right)=B\frac{dc}{dE}.
$$

Setting $dc/dE=0$ leaves $E=2sc$. The dispersion relation then requires $A+Bc=0$, so

$$
c=-\frac{A}{B},\qquad E_{\rm BP}^{\rm chain}=-\frac{2sA}{B}.
$$

A second differentiation at this point gives $2=B\,d^2c/dE^2$. Thus $d^2c/dE^2=2/B>0$, which confirms a minimum of $c$ and a maximum of $\kappa$. The result applies when this energy lies in the gap and the other root for $c$ at the same energy, present when $s\ne0$, decays faster. Both conditions hold for the values used below.

The average of the two bands is half the trace of $H$, namely $2s\cos k$, and its zone mean is zero. The averaging rule is therefore correct at $s=0$. For nonzero $s$ it misses the true branch point by $2sA/B$ as long as the two conditions above hold. For $\delta=1.00$, $t_1=1.50$, $t_2=1.00$ and $s=0.10$ eV,

$$
A=4.25\ \text{eV}^2,\quad B=3.00\ \text{eV}^2,\quad
E_{\rm BP}^{\rm chain}=-\frac{0.20\times4.25}{3.00}=-0.2833\ \text{eV}.
$$

The gap runs from $-2s-\sqrt{A-B}=-1.318$ eV to $-2s+\sqrt{A-B}=0.918$ eV, so the branch point is inside it. A direct search of the matrix problem takes the slowest-decaying solution at each gap energy and finds the energy at which its decay constant is largest. It also gives $-0.2833$ eV, while the band average is $0.0000$ eV. This discrepancy is a model error. It remains on an arbitrarily fine mesh.

## What a k-mesh does to the average

For a periodic function in one dimension, write $f(k)=\sum_m f_me^{imk}$. On $N$ equally spaced points starting at zero, the sum of $e^{imk}$ vanishes unless $m$ is a multiple of $N$. The mesh mean is therefore

$$
\frac1N\sum_{j=0}^{N-1}f(2\pi j/N)=f_0+\sum_{p\ne0}f_{pN}.
$$

The desired zone mean is $f_0$; the remaining terms are aliases.

If $f$ is analytic in the strip $|\operatorname{Im}k|\leq\eta$, shifting the integration line for $f_m$ by $\eta$ in the appropriate direction gives $|f_m|\le M_\eta e^{-\eta|m|}$, where $M_\eta$ bounds $|f|$ on the shifted lines. Summing the two geometric series gives

$$
|\text{mesh error}|\le
\frac{2M_\eta e^{-N\eta}}{1-e^{-N\eta}}.
$$

For the lower chain band at $s=0$, $f=-\sqrt{A+B\cos k}$. Its nearest singularities lie at $k=\pi\pm i\kappa_0$, where

$$
\kappa_0=\operatorname{arccosh}(A/B)=0.8838.
$$

This is the decay constant at the branch point itself. Near the singularity, the jump across the square-root cut grows as $y^{1/2}$ with distance $y$ along the cut, so the large-$m$ coefficient contains

$$
e^{-m\kappa_0}\int_0^\infty y^{1/2}e^{-my}\,dy
=\Gamma(3/2)\,m^{-3/2}e^{-m\kappa_0}.
$$

The errors $\epsilon_8$ and $\epsilon_{16}$ on two meshes then give the rate estimate

$$
\kappa_{\rm est}=\frac{\ln(\epsilon_8/\epsilon_{16})-\tfrac32\ln2}{8}=0.8880.
$$

It differs from $\kappa_0$ by about $0.5\%$ of $\kappa_0$. The estimate uses only the leading large-$N$ form.

In three dimensions the same argument retains Fourier coefficients whose three lattice indices are all multiples of the mesh number. Exponential convergence again needs an analytic band sum. If a selected band touches an omitted one, ordering the energies at each $\mathbf k$ can produce a kink in the selected sum, and the exponential bound no longer applies.

## Computing the bulk bands

The example uses zinc-blende GaAs and AlAs at a common lattice constant $a=0.565$ nm. The bands are Kohn–Sham eigenvalues in the local-density approximation, with Slater exchange, VWN correlation and GTH pseudopotentials. Ga and Al have three valence electrons and As has five, so four bands are occupied. The Ga $3d$ electrons are in the pseudopotential core. Spin-orbit coupling is omitted.

The procedure for each crystal is:

1. Converge the density. The main calculation uses two special $\mathbf k$ points and restores the tetrahedral symmetry of the density.
2. Hold the resulting potential fixed and diagonalize on a $\Gamma$-centred $n\times n\times n$ mesh.
3. Use crystal symmetry and time reversal to reduce the mesh, retaining the multiplicity of each point. For $n=8$, 29 points represent all 512.
4. Locate $E_v$, average the selected bands, and form $h$.
5. Subtract the heights in the order fixed by the offset formula.

The Hamiltonian was compared with a separate Gaussian-basis implementation for GaAs at the fractional wavevector $(0.1,0.2,0.3)$, using the same trial density and the same eight basis functions. Their levels, measured from the lowest one, differ by at most $0.002$ meV. This tests the construction of the Hamiltonian, not the accuracy of LDA.

At a plane-wave cutoff of 7 hartree and $n=8$, energies relative to each valence edge give

$$
h_{\rm GaAs}=\frac{-2.210+2.512}{2}=0.151\ \text{eV},
$$

$$
h_{\rm AlAs}=\frac{-1.856+2.979}{2}\simeq0.561\ \text{eV}.
$$

Hence $\Delta E_v=0.561-0.151=0.410$ eV.

## Mesh error in the two crystals

With the cutoff and band counts held fixed, the mesh sequence is:

| $n$ | $h_{\rm GaAs}$ (eV) | $h_{\rm AlAs}$ (eV) | $\Delta E_v$ (eV) |
|---|---:|---:|---:|
| 2 | −0.202 | 0.279 | 0.480 |
| 4 | 0.061 | 0.449 | 0.387 |
| 6 | 0.163 | 0.561 | 0.398 |
| 8 | 0.151 | 0.561 | 0.410 |

The $n=2$ mesh contains one $\Gamma$ point, three X points and four L points. In GaAs the top two valence bands at $\Gamma$ are both at the valence edge and the direct gap is $0.694$ eV, so the local midpoint is $0.347$ eV. If $m$ is the mean midpoint at the other seven points,

$$
8(-0.2017)=0.347+7m
\quad\Longrightarrow\quad m=-0.280\ \text{eV}.
$$

The low result thus comes from the zone-boundary points, which make up seven eighths of this mesh, and mostly from X, where the midpoint is $-0.612$ eV against $-0.031$ eV at L. The $\Gamma$ point raises the mean.

From $n=4$ to $n=6$ the two heights rise by $0.102$ and $0.112$ eV, and most of the change cancels in the offset. From $n=6$ to $n=8$ GaAs changes by $-0.012$ eV while AlAs changes by less than $0.001$ eV. There is then almost no cancellation, and the offset changes by $0.012$ eV. An $n=12$ mesh gives heights of $0.148$ and $0.559$ eV and an offset of $0.411$ eV. The offset at $n=8$ is thus within about $0.001$ eV of the finer result, and the step from $n=6$ to $n=8$ overstates the mesh error that remains.

Raising the cutoff from 7 to 10 hartree changes the offset by $0.0045$ eV at $n=4$. The change grows to $0.007$ eV at 11 hartree and $0.010$ eV at 16 hartree, so the 7-hartree offset is low by about $0.01$ eV. The separate quantities are less well converged: from 7 to 11 hartree the GaAs height falls by $0.027$ eV and its direct gap by $0.24$ eV, to $0.45$ eV. The approach is not monotonic: at 16 hartree the gap is $0.47$ eV and the height lies only $0.013$ eV below its 7-hartree value. The heights and gaps quoted at 7 hartree therefore belong to that cutoff and are not converged to the digits shown. At a cutoff of 4.5 hartree, replacing the two special points in the density calculation by a $4\times4\times4$ mesh changes the offset by $0.0005$ eV.

## Band count is part of the definition

Suppose one valence band with zone mean $\bar\varepsilon_{\rm new}$ is added to a group of $N_V$ bands with mean $\bar\varepsilon_V$. The new group mean is

$$
\bar\varepsilon_V'=\frac{N_V\bar\varepsilon_V+\bar\varepsilon_{\rm new}}{N_V+1}
=\bar\varepsilon_V+\frac{\bar\varepsilon_{\rm new}-\bar\varepsilon_V}{N_V+1}.
$$

The branch point contains half this mean, so

$$
\delta h=\frac{\bar\varepsilon_{\rm new}-\bar\varepsilon_V}{2(N_V+1)}.
$$

For the third GaAs valence band, $\delta h=-0.578$ eV and $N_V=2$. Its mean is therefore $-2.210-6(0.578)\simeq-5.68$ eV relative to the valence edge. Repeating the calculation for the fourth band gives a mean near $-11$ eV. Such deep bands pull the midpoint down strongly. The averaging formula contains no condition that keeps the result inside the gap.

At fixed $n=8$ and 7 hartree, the offsets are:

| $(N_V,N_C)$ | $\Delta E_v$ (eV) |
|---|---:|
| (1,1) | 0.393 |
| (2,1) | 0.410 |
| (2,2) | 0.364 |
| (3,1) | 0.529 |
| (3,3) | 0.446 |
| (4,1) | 0.521 |
| (4,2) | 0.475 |
| (4,4) | 0.413 |

The range is $0.165$ eV, more than ten times the change of the $(2,1)$ offset from $n=6$ to $n=8$. On an $n=12$ mesh the eight offsets change by about $0.002$ eV or less and the range is $0.164$ eV. On the $n=4$ mesh, raising the cutoff from 7 to 11 hartree raises the eight offsets by $0.002$ to $0.010$ eV and widens their range by $0.006$ eV, so the last digits in the table are not converged but the spread remains. It measures sensitivity to the eight listed rules and is not a statistical uncertainty. The close values for $(2,1)$ and $(4,4)$ do not show convergence with band count: their GaAs heights are $0.151$ and $-0.165$ eV.

## Doubling the cell

In a supercell, bands from different primitive wavevectors are folded together. Doubling the cell along $[001]$ combines $\mathbf k$ and $\mathbf k+\mathbf Q$, with $\mathbf Q=(2\pi/a)(0,0,1)$. It is natural to double the counts from $(2,1)$ to $(4,2)$, but this need not preserve the average.

The primitive rule takes the top $N_V$ valence energies at each of the two wavevectors. The folded rule takes the top $2N_V$ from their union. No other choice of $2N_V$ energies has a larger sum, so

$$
\bar\varepsilon_V^{\rm folded}\ge\bar\varepsilon_V^{\rm primitive}.
$$

Selecting the lowest conduction energies gives the reverse inequality,

$$
\bar\varepsilon_C^{\rm folded}\le\bar\varepsilon_C^{\rm primitive}.
$$

Equality holds if the separate selections already form the extreme set of the union. Since one mean can rise while the other falls, these inequalities do not fix the sign of the branch-point shift.

Here the heights become $0.155$ eV in GaAs and $0.572$ eV in AlAs. The offset becomes $0.417$ eV, a change of $0.007$ eV from the primitive-cell rule. At the same cutoff the change is $0.024$ eV for $n=4$ and $0.0065$ eV for $n=12$, so a coarse mesh overstates it. At a cutoff of 4.5 hartree and $n=8$ it is only $0.001$ eV, so a low cutoff does not give its size either. The small value found on the finer meshes belongs to these crystals and this doubling. Unfolding the bands before selection avoids the ambiguity when the primitive bands can be recovered.

## Comparison with an explicit interface

Branch-point alignment contains no information about a particular interface. A superlattice calculation supplies that information through its self-consistent potential. In the middle of layer $A$, assume that the local potential equals the bulk potential plus a constant $C_A$. Averaging over a bulk period gives

$$
V_A^{\rm macro}=\bar V_A+C_A,
$$

where $\bar V_A$ is the cell average in the bulk calculation. The bulk valence edge placed on the superlattice scale is

$$
E_{v,A}+C_A=E_{v,A}-\bar V_A+V_A^{\rm macro}.
$$

Subtracting the corresponding expression for AlAs gives

$$
\Delta E_v^{\rm explicit}=
\Delta(E_v-\bar V)+\Delta V^{\rm macro}.
$$

Both differences are GaAs minus AlAs. The potential includes the local ionic, Hartree and exchange-correlation parts.

For two GaAs and two AlAs bilayers along $[001]$, at 4.5 hartree and with unrelaxed atoms,

$$
\Delta E_v^{\rm explicit}=-1.311+1.679=0.368\ \text{eV}.
$$

The step of $1.679$ eV comes from applying the period average twice, so that the window spans the whole thin layer; a single average gives $1.685$ eV and an offset of $0.374$ eV. The branch-point estimate at the same cutoff is $0.341$ eV for $n=4$, which is $0.027$ eV below $0.368$ eV, and $0.360$ eV for $n=8$, so most of that difference is mesh error. At 7 hartree the explicit offset rises by $0.036$ eV to $0.404$ eV, against $0.410$ eV from the branch points at $n=8$. These differences are much smaller than the band-count spread, so they cannot establish a comparable accuracy for the averaging method. The layers are thin, and convergence of the explicit offset with thickness was not examined. The branch-point offset itself rises from $0.341$ to $0.387$ eV between 4.5 and 7 hartree on the $n=4$ mesh.

## Gap errors and the real heterojunction

If all conduction energies rise by $\Delta$ while the valence bands stay fixed, $\bar\varepsilon_C$ rises by $\Delta$ and $h$ by $\Delta/2$. Therefore

$$
\delta(\Delta E_v)=\frac{\Delta_{\rm AlAs}-\Delta_{\rm GaAs}}{2}.
$$

Equal gap errors cancel; unequal ones do not. At 7 hartree the computed direct gaps are $0.694$ eV for GaAs and $2.062$ eV for AlAs. Rough room-temperature values of $1.4$ and $3.0$ eV imply rigid corrections of $0.71$ and $0.94$ eV. The offset rises by $(0.94-0.71)/2\simeq0.12$ eV, to about $0.53$ eV. This size is only illustrative. From 7 to 11 hartree the direct gaps fall by $0.24$ eV in GaAs and $0.20$ eV in AlAs, so most of this cutoff error cancels and the correction falls by only $0.02$ eV. The choice of gap matters more. Using the gap from the valence edge at $\Gamma$ to the lowest conduction band at X, with rough measured values of $1.9$ eV for GaAs and $2.16$ eV for AlAs, gives about $0.17$ eV. A single gap is thus a poor measure of the error in a zone average. A quasiparticle calculation could also shift the valence bands and vary with $\mathbf k$, which this correction omits.

Spin-orbit coupling splits the sixfold valence edge, counting spin, into four states raised by $\Delta_{\rm so}/3$ and two lowered by $2\Delta_{\rm so}/3$; their mean is unchanged. With rough splittings of $0.34$ eV for GaAs and $0.28$ eV for AlAs, and with the branch points held fixed, the offset rises by $(0.34-0.28)/3=0.02$ eV.

GaAs/AlAs layers are used in optoelectronic and tunnelling structures, and their valence offset is roughly $0.5$ eV. The uncorrected $0.41$ eV is therefore of the right size but somewhat low, and the LDA gaps used to obtain it are far below typical values. The rigid correction from the direct gaps at 7 hartree moves the estimate by $0.12$ eV, but that figure depends on the gap chosen, so the closer agreement it brings is not evidence of accuracy. Real layers also have slightly different natural lattice constants. Changing that of AlAs from $0.565$ to $0.566$ nm, at $n=4$, changes the offset by $0.002$ eV at 4.5 hartree and by $0.001$ eV at 7 hartree; this uniform expansion omits the splitting caused by biaxial strain. Interface mixing and the frozen Ga $3d$ electrons are not sized here.

At 300 K the thermal energy is $0.0259$ eV. In a simple Boltzmann estimate of hole emission over the valence step, a barrier change of $0.12$ eV alters the rate by $\exp(0.12/0.0259)\simeq100$. Branch-point averaging can thus support a first estimate of the alignment while remaining too uncertain for a quantitative leakage current. The complete numerical output gives the branch-point heights for every band choice.

## Computed values

```
Chain inputs delta,t1,t2,s: 1.00, 1.50, 1.00, 0.10 eV
Chain true branch point: -0.2833 eV
Chain two-band average: 0.0000 eV
Chain decay per cell at s=0, formula: 0.8838
Chain decay per cell at s=0, mesh errors: 0.8880
Common lattice constant: 0.565 nm
Main, high, low cutoffs: 7.0, 10.0, 4.5 hartree
Plane-wave/Gaussian level difference: 0.002 meV
GaAs direct Gamma gap, LDA: 0.694 eV
GaAs smallest gap on 8-mesh, LDA: 0.694 eV
GaAs mean of top 2 valence bands minus E_v: -2.210 eV
GaAs mean of lowest conduction band minus E_v: 2.512 eV
AlAs direct Gamma gap, LDA: 2.062 eV
AlAs smallest gap on 8-mesh, LDA: 1.338 eV
AlAs mean of top 2 valence bands minus E_v: -1.856 eV
AlAs mean of lowest conduction band minus E_v: 2.979 eV
Mesh 2: GaAs E_BP-E_v, AlAs E_BP-E_v, offset: -0.2017, 0.2785, 0.4803 eV
Mesh 4: GaAs E_BP-E_v, AlAs E_BP-E_v, offset: 0.0613, 0.4487, 0.3874 eV
Mesh 6: GaAs E_BP-E_v, AlAs E_BP-E_v, offset: 0.1629, 0.5609, 0.3980 eV
Mesh 8: GaAs E_BP-E_v, AlAs E_BP-E_v, offset: 0.1510, 0.5613, 0.4103 eV
Irreducible k-points on 8-mesh: 29
NV=2, NC=1: GaAs, AlAs heights, offset: 0.151, 0.561, 0.410 eV
NV=1, NC=1: GaAs, AlAs heights, offset: 0.381, 0.774, 0.393 eV
NV=2, NC=2: GaAs, AlAs heights, offset: 0.566, 0.930, 0.364 eV
NV=3, NC=1: GaAs, AlAs heights, offset: -0.427, 0.102, 0.529 eV
NV=3, NC=3: GaAs, AlAs heights, offset: 0.416, 0.862, 0.446 eV
NV=4, NC=1: GaAs, AlAs heights, offset: -1.378, -0.857, 0.521 eV
NV=4, NC=2: GaAs, AlAs heights, offset: -0.963, -0.488, 0.475 eV
NV=4, NC=4: GaAs, AlAs heights, offset: -0.165, 0.248, 0.413 eV
Band-count offset range: 0.165 eV
Doubled-cell GaAs, AlAs heights: 0.155, 0.572 eV
Doubled-cell offset (NV=4, NC=2): 0.417 eV
Offset shift, main to high cutoff (4-mesh): 0.0045 eV
Offset shift, denser SCF mesh (low cutoff): 0.0005 eV
Branch-point offset at low cutoff (4-mesh): 0.341 eV
Superlattice potential step, GaAs minus AlAs: 1.679 eV
Bulk edge term, GaAs minus AlAs: -1.311 eV
Explicit 2+2 superlattice offset: 0.368 eV
Branch-point minus explicit offset: -0.027 eV
Rough direct gaps GaAs, AlAs at 300 K (inputs): 1.4, 3.0 eV
Rigid gap corrections GaAs, AlAs: 0.71, 0.94 eV
Offset change from gap corrections: 0.12 eV
Rough spin-orbit splittings GaAs, AlAs (inputs): 0.34, 0.28 eV
Offset change from spin-orbit shift of E_v: 0.02 eV
AlAs lattice constant in sensitivity test: 0.566 nm
Offset change from this AlAs lattice constant: 0.0021 eV
Thermal energy at 300 K: 0.0259 eV
```
